# Fano profiles in resonant photoemission: the 6 eV satellite of Ni at the 3p edge

**Student:** A discrete state that decays into a continuum should add a Lorentzian to the direct photoemission. Added intensity is positive, so how could the satellite ever drop below its background?

**Lecturer:** Intensities add when the final states differ. Take a model Ni site that starts as $3p^63d^9$. Direct emission of a $3d$ electron gives

$$3p^6 3d^9+\hbar\omega\to 3p^6 3d^8+e^-.$$

Absorption into the empty $3d$ state gives $|\varphi\rangle=3p^5 3d^{10}$. The Coulomb interaction then fills the $3p$ hole with one $3d$ electron and ejects another, which again leaves $3p^6 3d^8+e^-$. Both routes reach the same final state, so their amplitudes add.

In the model this two-hole final state is the satellite, channel $s$. A second channel $b$, the main line, has one of the two holes filled from the surrounding crystal.

**Student:** The second route looks like Auger decay. Shouldn't its electron have a fixed kinetic energy?

**Lecturer:** The whole process starts from the ground state, of energy $E_g$, and absorbs one photon. The total final energy is therefore $E=E_g+\hbar\omega$. For a fixed energy of the ion left behind, the electron's kinetic energy rises one for one with $\hbar\omega$, on both routes.

## Premises

**Student:** Then state what you assume before you add amplitudes.

**Lecturer:** There are four premises.

1. Light acts to first order through a dipole operator $D$. The cross section into channel $\mu$ is $\sigma_\mu=C|T_\mu|^2$, with $C$ constant across the resonance.
2. The Hamiltonian is $H=H_0+V$. The eigenstates of $H_0$ are $|\varphi\rangle$, with energy $E_\varphi$, and continua $|kE'\rangle$ with $\langle kE'|k'E''\rangle=\delta_{kk'}\delta(E'-E'')$. Any coupling among the continua is already diagonalised. $V$ connects $|\varphi\rangle$ with the continua and nothing else.
3. The Hamiltonian is real and the light is linearly polarised. We can then choose real standing waves $|kE'\rangle$ and real $|\varphi\rangle$, $|g\rangle$, so that
$$V_k=\langle kE'|V|\varphi\rangle,\quad d_k=\langle kE'|D|g\rangle,\quad d_\varphi=\langle\varphi|D|g\rangle$$
are real.
4. These matrix elements, and the principal-value integrals built from them below, are constant across the resonance.

**Student:** A detector sees travelling electrons. Standing waves are the wrong final states.

**Lecturer:** They are a basis for the right ones. Let $|\mu E\rangle$ be the eigenstates of $H_0$ that have an outgoing wave in the detected channel $\mu$ alone. At energy $E$ both sets are energy-normalised bases of the same space, so

$$|\mu E\rangle=\sum_k|kE\rangle U_{k\mu},\qquad U \text{ unitary}.$$

Travelling waves are complex, so $U$ may be complex. Hence $V_\mu=\sum_kU^*_{k\mu}V_k$ and $d_\mu=\sum_kU^*_{k\mu}d_k$ may be complex too. Unitarity preserves two sums:

$$N\equiv\sum_\mu|V_\mu|^2=\sum_kV_k^2,\qquad S\equiv\sum_\mu V_\mu^*d_\mu=\sum_kV_kd_k.$$

Both are real. We take $N>0$ and $S\neq0$.

## The amplitude

**Student:** Those are still eigenstates of $H_0$, not of $H$.

**Lecturer:** The final state of $H$ is

$$|\Psi_\mu^-\rangle=|\mu E\rangle+\frac{1}{E-i0-H}\,V|\mu E\rangle .$$

To check it, apply $E-H$. The first term gives $-V|\mu E\rangle$ and the second gives $+V|\mu E\rangle$, so the sum vanishes. The $-i0$ makes the added waves incoming, so the outgoing wave stays in channel $\mu$.

Taking the bra turns $-i0$ into $+i0$. Since $\langle\mu E|V=V_\mu\langle\varphi|$,

$$T_\mu=\langle\Psi_\mu^-|D|g\rangle=d_\mu+V_\mu\chi_\varphi,\qquad \chi_\varphi=\langle\varphi|\frac{1}{E+i0-H}D|g\rangle .$$

**Student:** You've hidden the whole problem in $\chi_\varphi$.

**Lecturer:** Then let's solve for it. Put $z=E+i0$ and $|\chi\rangle=(z-H)^{-1}D|g\rangle$. Projecting $(z-H)|\chi\rangle=D|g\rangle$ on the basis gives

$$(z-E_\varphi)\chi_\varphi-\sum_k\int dE'\,V_k\chi_k(E')=d_\varphi,$$
$$(z-E')\chi_k(E')-V_k\chi_\varphi=d_k .$$

The second line yields $\chi_k=(d_k+V_k\chi_\varphi)/(z-E')$. Substitution into the first gives

$$\chi_\varphi=\frac{d_\varphi+\sum_k\int dE'\,V_kd_k/(z-E')}{z-E_\varphi-\sum_k\int dE'\,V_k^2/(z-E')} .$$

Under the integrals,

$$\frac1{E-E'+i0}=\mathcal P\frac1{E-E'}-i\pi\delta(E-E').$$

Define the real quantities

$$\tilde d=d_\varphi+\mathcal P\!\sum_k\int\! dE'\frac{V_kd_k}{E-E'},\qquad E_r=E_\varphi+\mathcal P\!\sum_k\int\! dE'\frac{V_k^2}{E-E'},\qquad \Gamma=2\pi N .$$

Then

$$\chi_\varphi=\frac{\tilde d-i\pi S}{E-E_r+i\Gamma/2}.$$

With $\hbar\omega_r=E_r-E_g$, introduce

$$\varepsilon=\frac{2(\hbar\omega-\hbar\omega_r)}{\Gamma},\qquad q=\frac{\tilde d}{\pi S}.$$

The denominator is $(\Gamma/2)(\varepsilon+i)=\pi N(\varepsilon+i)$, so

$$\chi_\varphi=\frac SN\,\frac{q-i}{\varepsilon+i}.$$

## One continuum

**Student:** Show me the zero first. A state with a finite lifetime ought to blur it.

**Lecturer:** With one continuum $U$ is a phase factor, $S=V_1d_1$ and $N=V_1^2$. Therefore $V_\mu S/N=d_\mu$, and

$$T_\mu=d_\mu\left(1+\frac{q-i}{\varepsilon+i}\right)=d_\mu\frac{q+\varepsilon}{\varepsilon+i}.$$

The imaginary part that comes from decay cancels in the numerator. With $\sigma_0=C|d_\mu|^2$,

$$\boxed{\sigma=\sigma_0\frac{(q+\varepsilon)^2}{1+\varepsilon^2}}$$

This vanishes at $\varepsilon=-q$: the lifetime is in the formula and the zero survives.

**Student:** And the peak? I'd put it at $\varepsilon=0$, the resonance energy.

**Lecturer:** Subtract the profile from the proposed maximum:

$$1+q^2-\frac{(q+\varepsilon)^2}{1+\varepsilon^2}=\frac{(1-q\varepsilon)^2}{1+\varepsilon^2}\ge0 .$$

Equality needs $\varepsilon=1/q$. For $q\ne0$ the maximum is thus $\sigma_0(1+q^2)$ at $\varepsilon=1/q$. For $q=0$ the profile approaches $\sigma_0$ as $|\varepsilon|\to\infty$ without reaching it.

## Several continua

**Student:** With two channels I'd give each its own $q$ and its own width.

**Lecturer:** Look at $T_\mu=d_\mu+V_\mu\chi_\varphi$. The factor $\chi_\varphi$ carries no channel index, and it contains all of $q$, $\Gamma$ and $\omega_r$. What differs is the ratio $V_\mu/d_\mu$. For $d_\mu\ne0$,

$$T_\mu=d_\mu\left[1+\frac{SV_\mu}{Nd_\mu}\,\frac{q-i}{\varepsilon+i}\right].$$

A modulus is unchanged by complex conjugation. Conjugate the bracket, and use that $q$, $S$ and $N$ are real:

$$\boxed{\sigma_\mu=\sigma_{0\mu}\left|1+\alpha_\mu\frac{q+i}{\varepsilon-i}\right|^2,\qquad \alpha_\mu=\frac{S\,V_\mu^*}{N\,d_\mu^*},\qquad \sigma_{0\mu}=C|d_\mu|^2}$$

One continuum has $\alpha_\mu=1$, which returns the earlier profile.

**Student:** If I wrote $\varepsilon+i$ and $q-i$ instead, would I get a different spectrum?

**Lecturer:** The same spectrum, provided $\alpha_\mu$ is replaced by $\alpha_\mu^*$. The sign of $\operatorname{Im}\alpha_\mu$ belongs to the convention.

**Student:** A free complex number for each channel could fit anything.

**Lecturer:** The numbers are tied together. From the definition of $\alpha_\mu$,

$$\sum_\mu\sigma_{0\mu}\alpha_\mu=\frac{CS}{N}\sum_\mu V_\mu^*d_\mu=\frac{CS^2}{N},\qquad \sum_\mu\sigma_{0\mu}|\alpha_\mu|^2=\frac{CS^2}{N^2}\sum_\mu|V_\mu|^2=\frac{CS^2}{N}.$$

Write $\sigma_0=\sum_\mu\sigma_{0\mu}$ and $\rho^2=S^2/(N\sum_kd_k^2)$, so both sums equal $\rho^2\sigma_0$. The Cauchy–Schwarz inequality gives $\rho^2\le1$. Expanding the square in $\sigma_\mu$ and summing gives

$$\sum_\mu\sigma_\mu=\sigma_0\left[1-\rho^2+\rho^2\frac{(q+\varepsilon)^2}{1+\varepsilon^2}\right].$$

## Does a partial channel reach zero?

**Student:** The total has a floor of $1-\rho^2$. Does the satellite alone still reach zero?

**Lecturer:** Write $\alpha_\mu=a+ib$ and multiply out:

$$\frac{\sigma_\mu}{\sigma_{0\mu}}=\frac{(\varepsilon+x)^2+y^2}{1+\varepsilon^2},\qquad x=aq-b,\quad y=a-1+bq .$$

A zero requires $y=0$, that is $a+bq=1$, and then lies at $\varepsilon=-x$. For $y\ne0$ there is none.

To find the extrema, set $B=x^2+y^2-1$ and $\varepsilon=\tan(u/2)$:

$$\frac{\sigma_\mu}{\sigma_{0\mu}}=1+\frac{2x\varepsilon+B}{1+\varepsilon^2}=1+\frac B2+\frac{2x\sin u+B\cos u}{2}.$$

The last numerator runs between $-R$ and $R$, with $R=\sqrt{4x^2+B^2}$. The maximum has $\sin u=2x/R$ and $\cos u=B/R$; the minimum has both signs reversed. Since $\tan(u/2)=\sin u/(1+\cos u)$, for $x\neq0$

$$\left(\frac{\sigma_\mu}{\sigma_{0\mu}}\right)_{\pm}=1+\frac{B\pm R}{2},\qquad \varepsilon_+=\frac{2x}{R+B},\qquad \varepsilon_-=-\frac{2x}{R-B}.$$

For $\alpha_\mu=1$ we have $x=q$, $y=0$ and $R=1+q^2$, which gives back $1/q$ and $-q$.

## Numbers for the satellite

**Student:** Put in numbers, and tell me which ones belong to nickel.

**Lecturer:** The resonance parameters are assumed: $\hbar\omega_r$ = 67 eV, $\Gamma$ = 2 eV and $q$ = 1.5. So are the relative standing-wave elements: $V_1:V_2$ = 1 : 0.25 and $d_1:d_2$ = 1 : 2. Common scale factors of the $V_k$ or the $d_k$ cancel in $\alpha_\mu$, so ratios suffice once $\Gamma$ and $q$ are set.

For the travelling waves I assume a mixing angle $\theta$ = 0.2 rad and a phase $\delta$ = 0.6 rad in

$$V_s=V_1\cos\theta+V_2e^{i\delta}\sin\theta,\qquad V_b=-V_1\sin\theta+V_2e^{i\delta}\cos\theta,$$

with the same combinations for $d_s$ and $d_b$. This transformation is unitary. The formulas above then give:

| Quantity | Satellite $s$ | Main line $b$ |
|---|---|---|
| $\operatorname{Re}\alpha_\mu$ | 1.08 | 0.0689 |
| $\operatorname{Im}\alpha_\mu$ | 0.154 | −0.0839 |
| maximum of $\sigma_\mu/\sigma_{0\mu}$ | 3.19 | 1.28 |
| photon energy at maximum (eV) | 67.67 | 67.67 |
| minimum of $\sigma_\mu/\sigma_{0\mu}$ | 0.0295 | 0.874 |
| photon energy at minimum (eV) | 65.50 | 65.51 |

**Student:** So one discrete state, with one $q$ and one $\Gamma$, gives two different line shapes.

**Lecturer:** Yes. In this model the satellite has the larger ratio of maximum to minimum, and its minimum stays above zero because $y\ne0$. The total has $\rho^2$ = 0.424, so its minimum, at $\varepsilon=-q$, is 0.576 of the off-resonance total.

**Student:** Where would I set the analyser at the satellite's minimum?

**Lecturer:** Take the satellite at its nominal binding energy $E_B$ = 6 eV below the Fermi level. Nickel itself supplies the work function, $W$ = 5.02 eV for polycrystalline metal (compiled value, Tran 2019). Just outside the surface, energy conservation gives

$$E_{\rm kin}=\hbar\omega-E_B-W .$$

At the model's minimum this is 54.5 eV. The position rests on the assumed $\hbar\omega_r$, $\Gamma$, $q$ and couplings, so it is a result for the model.